# How Strong Spin-Orbit Scattering Turns Zeeman Splitting into Depairing: test program

```python
"""
Result under test: in a singlet superconductor with Zeeman energy h = mu_B*B and
strong isotropic spin-orbit scattering (total golden-rule rate 1/tau_so), both
spin densities of states tend to one Abrikosov-Gor'kov (AG) curve with
    alpha = 3*tau_so*h**2/(2*hbar) = h**2/(2*Gamma),  Gamma = hbar/(3*tau_so).
Delta is the gap parameter, zeta = alpha/Delta, b = Gamma/Delta.
AG convention: u*Delta = E + alpha*u/sqrt(1-u**2).
The spectral solver works in units of Delta; the worked example is in meV.
"""
import numpy as np
from scipy.constants import hbar, e, k, physical_constants
from scipy.optimize import brentq
from scipy.signal import find_peaks

MEV = 1e-3 * e
mu_b = physical_constants["Bohr magneton"][0]


def spin_angles(energy, h, gamma, orbital=0.0):
    """Angles chi_+, chi_- with g = sinh(chi), f = cosh(chi), Delta = 1.

    The solution is followed from the upper half plane, where it is smooth:
    first the fields are switched on, then the energy is lowered to its value.
    """
    energy = np.atleast_1d(np.asarray(energy, complex))
    up = np.arctanh(energy + 3j)
    down = up.copy()
    smallest = min(max(0.1 * energy.imag.min(), 1e-10), 1.0)
    count = int(np.ceil(np.log(3 / smallest) / 0.25)) + 1
    path = [(3.0, w) for w in np.linspace(0.05, 1, 20)]
    path += [(s, 1.0) for s in np.geomspace(3, smallest, count)] + [(0.0, 1.0)]

    def residuals(z, hz, a):
        r_up = ((z - hz) * np.cosh(up) - np.sinh(up)
                + gamma * np.sinh(down - up) + a / 2 * np.sinh(2 * up))
        r_down = ((z + hz) * np.cosh(down) - np.sinh(down)
                  + gamma * np.sinh(up - down) + a / 2 * np.sinh(2 * down))
        return r_up, r_down

    for shift, weight in path:
        z, hz, a = energy + 1j * shift, h * weight, orbital * weight
        for _ in range(15):
            r_up, r_down = residuals(z, hz, a)
            mix = gamma * np.cosh(down - up)
            j_up = ((z - hz) * np.sinh(up) - np.cosh(up) - mix
                    + a * np.cosh(2 * up))
            j_down = ((z + hz) * np.sinh(down) - np.cosh(down) - mix
                      + a * np.cosh(2 * down))
            det = j_up * j_down - mix**2
            step_up = -(j_down * r_up - mix * r_down) / det
            step_down = -(j_up * r_down - mix * r_up) / det
            up = up + step_up
            down = down + step_down
            if max(abs(step_up).max(), abs(step_down).max()) < 1e-11:
                break
    r_up, r_down = residuals(energy, h, orbital)
    scale = 1 + abs(energy).max() + h + gamma
    assert max(abs(r_up).max(), abs(r_down).max()) < 1e-8 * scale
    assert min(np.sinh(up).imag.min(), np.sinh(down).imag.min()) > -1e-7
    return up, down


def spin_dos(energy, h, gamma, orbital=0.0):
    up, down = spin_angles(energy, h, gamma, orbital)
    return np.sinh(up).imag, np.sinh(down).imag


def spectral_edge(h, gamma, orbital=0.0):
    """Lowest energy with states, in units of Delta, by repeated refinement."""
    low, high = 0.2, 1.05
    for _ in range(4):
        grid = np.linspace(low, high, 60)
        total = sum(spin_dos(grid + 1e-9j, h, gamma, orbital)) / 2
        first = int(np.argmax(total > 1e-3))
        assert first > 0
        low, high = grid[first - 1], grid[first]
    return (low + high) / 2


def ag_edge(zeta):
    return (1 - zeta**(2 / 3))**1.5


def edge_correction(zeta, b):
    root = zeta**(2 / 3)
    return zeta * np.sqrt(1 - root) * (1.25 - root / 2) / b


# Angular average of the spin-orbit vertex, by quadrature over two spheres
nodes, node_weights = np.polynomial.legendre.leggauss(4)
phis = 2 * np.pi * np.arange(8) / 8
directions = np.array([[np.sqrt(1 - c*c) * np.cos(p),
                        np.sqrt(1 - c*c) * np.sin(p), c]
                       for c in nodes for p in phis])
sphere_weights = np.repeat(node_weights / 2, 8) / 8
cross = np.cross(directions[:, None, :], directions[None, :, :])
vertex_average = np.einsum("a,b,abi,abj->ij", sphere_weights,
                           sphere_weights, cross, cross)
assert np.allclose(vertex_average, 2 / 9 * np.eye(3), atol=1e-12)

# Relaxation rate of a spin polarization, in units of 1/tau_so
one = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
pauli = [sx, sy, sz]
scattered = sum(s @ sz @ s for s in pauli) / 3
relaxation_factor = 1 - np.trace(sz @ scattered).real / 2
assert abs(relaxation_factor - 4 / 3) < 1e-12


# Self-consistent Born average with 4x4 matrices (particle-hole x spin)
def born_average(omega, h, gamma, levels, weights):
    vertices = [np.kron(sz, s) for s in pauli]
    bare = 1j * omega * np.eye(4) - h * np.kron(one, sz) - np.kron(sx, one)
    kinetic = levels[:, None, None] * np.kron(sz, one)
    sigma = np.zeros((4, 4), complex)
    for _ in range(200):
        green = np.linalg.inv((bare - sigma)[None] - kinetic)
        local = np.tensordot(weights, green, 1) / np.pi
        sigma = gamma / 2 * sum(v @ local @ v for v in vertices)
    singlet = -np.trace(np.kron(sx, one) @ local) / 4
    triplet = -np.trace(np.kron(sx, sz) @ local) / 4
    return singlet, triplet


omega_t, h_t, gamma_t = 0.5, 1.5, 3.0
theta = (np.arange(400) + 0.5) * np.pi / 400 - np.pi / 2
wide_levels = 3 * np.tan(theta)
wide_weights = 3 / np.cos(theta)**2 * np.pi / 400
born_singlet, born_triplet = born_average(omega_t, h_t, gamma_t,
                                          wide_levels, wide_weights)
chi_up, chi_down = spin_angles([1j * omega_t], h_t, gamma_t)
scalar_singlet = (np.cosh(chi_up) + np.cosh(chi_down))[0] / 2
scalar_triplet = (np.cosh(chi_up) - np.cosh(chi_down))[0] / 2
assert abs(born_singlet - scalar_singlet) < 1e-6
assert abs(born_triplet - scalar_triplet) < 1e-6

# Explicit random Hamiltonians against the Born average for the same levels
rng = np.random.default_rng(7)
n_levels, half_band = 160, 15.0
spacing = 2 * half_band / n_levels
levels = -half_band + spacing * (np.arange(n_levels) + 0.5)
amplitude = np.sqrt(gamma_t * spacing / (2 * np.pi))
samples = []
size = 2 * n_levels
for _ in range(8):
    normal = np.kron(np.diag(levels), one).astype(complex)
    for s in pauli:
        upper = np.triu(rng.normal(size=(n_levels, n_levels)), 1) * amplitude
        normal += np.kron(1j * (upper - upper.T), s)
    hamiltonian = (np.kron(sz, normal) + np.kron(sx, np.eye(size))
                   + h_t * np.kron(np.eye(size), sz))
    green = np.linalg.inv(1j * omega_t * np.eye(2 * size) - hamiltonian)
    anomalous = np.trace(green[:size, size:]) + np.trace(green[size:, :size])
    samples.append(-(spacing / (4 * np.pi) * anomalous).real)
random_singlet = np.mean(samples)
band_singlet = born_average(omega_t, h_t, gamma_t, levels,
                            np.full(n_levels, spacing))[0].real
bare_singlet = (1 / np.sqrt(1 + (omega_t + 1j * h_t)**2)).real
# 0.02 allows for the finite number of levels and samples
assert abs(random_singlet - band_singlet) < 0.02
assert abs(random_singlet - bare_singlet) > 0.2

# Small-gap limit: 2*Gamma adds to the Matsubara energy omega of triplet pairs;
# a pair carries 2*omega, so they relax at the rate 4*Gamma/hbar
w_s, h_s, gamma_s = 200.0, 150.0, 400.0
chi_up, chi_down = spin_angles([1j * w_s], h_s, gamma_s)
small_gap = (np.cosh(chi_up) + np.cosh(chi_down))[0].real / 2
assert abs(small_gap * (w_s + h_s**2 / (w_s + 2 * gamma_s)) - 1) < 1e-4

# AG edge and the first correction in 1/Gamma
zeta_t = 0.1
assert abs(spectral_edge(0, 0, zeta_t) - ag_edge(zeta_t)) < 1e-5
edge_ratios = []
for b, tolerance in ((50.0, 0.10), (200.0, 0.03)):
    shift = spectral_edge(np.sqrt(2 * b * zeta_t), b) - ag_edge(zeta_t)
    edge_ratios.append(shift / edge_correction(zeta_t, b))
    assert abs(edge_ratios[-1] - 1) < tolerance

# Convergence to the AG curve at fixed alpha when Gamma grows fourfold
test_energies = np.linspace(0.3, 1.6, 200) + 0.05j
ag_curve = spin_dos(test_energies, 0, 0, zeta_t)[0]
total_error, spin_error = [], []
for b in (100.0, 400.0):
    n_up, n_down = spin_dos(test_energies, np.sqrt(2 * b * zeta_t), b)
    total_error.append(abs((n_up + n_down) / 2 - ag_curve).max())
    spin_error.append(abs(n_up - n_down).max())
total_ratio = total_error[0] / total_error[1]
spin_ratio = spin_error[0] / spin_error[1]
assert 3.5 < total_ratio < 4.5
assert 1.8 < spin_ratio < 2.2

# Worked example: ultrathin aluminium film, rough typical values
t_c, temperature, field = 2.5, 0.4, 4.0
thickness, diffusion = 2.5e-9, 2e-4
tau_clean, tau_strong = 10e-12, 0.1e-12
kt = k * temperature / MEV
zeeman = mu_b * field / MEV
delta_0 = np.pi * np.exp(-np.euler_gamma) * k * t_c / MEV
gamma_clean = hbar / (3 * tau_clean) / MEV
gamma_strong = hbar / (3 * tau_strong) / MEV
alpha = 3 * tau_strong * (mu_b * field)**2 / (2 * hbar) / MEV
matsubara = np.pi * kt * (2 * np.arange(600) + 1)


def self_consistent_gap(h, gamma, orbital=0.0):
    def mismatch(delta):
        up, down = spin_angles(1j * matsubara / delta, h / delta,
                               gamma / delta, orbital / delta)
        pair = (np.cosh(up) + np.cosh(down)).real / 2
        return (np.log(t_c / temperature)
                - 2 * np.pi * kt * np.sum(1 / matsubara - pair / delta))
    return brentq(mismatch, 0.75 * delta_0, 1.02 * delta_0, xtol=1e-7)


delta_clean = self_consistent_gap(zeeman, gamma_clean)
delta_strong = self_consistent_gap(zeeman, gamma_strong)
delta_ag = self_consistent_gap(0.0, 0.0, alpha)
assert abs(delta_ag / delta_strong - 1) < 0.01

h_red, b_red, zeta = (zeeman / delta_strong, gamma_strong / delta_strong,
                      alpha / delta_strong)
mixing = h_red / (2 * b_red * zeta**(1 / 3))
exact_edge = spectral_edge(h_red, b_red)
corrected_edge = ag_edge(zeta) + edge_correction(zeta, b_red)
assert abs(exact_edge - corrected_edge) < 0.3 * edge_correction(zeta, b_red)


def extracted_alpha(h, b):
    """Depairing energy read off the exact edge through the AG edge law."""
    return (1 - spectral_edge(h, b)**(2 / 3))**1.5


alpha_read = extracted_alpha(h_red, b_red)
field_ratio = alpha_read / extracted_alpha(h_red / 2, b_red)
time_ratio = alpha_read / extracted_alpha(h_red, 2 * b_red)
assert abs(field_ratio / 4 - 1) < 0.08
assert abs(time_ratio / 2 - 1) < 0.08

# Spin-resolved peaks of the two films, broadening 0.005 Delta
fine = np.linspace(0.2, 2.0, 2001)
peaks = {}
for name, delta, gamma in (("clean", delta_clean, gamma_clean),
                           ("strong", delta_strong, gamma_strong)):
    n_up, n_down = spin_dos(fine + 0.005j, zeeman / delta, gamma / delta)
    total = (n_up + n_down) / 2
    peaks[name] = (fine[n_down.argmax()] * delta, fine[n_up.argmax()] * delta,
                   len(find_peaks(total, prominence=0.01)[0]), total.max(),
                   fine[total.argmax()] * delta)
ag_total = spin_dos(fine + 0.005j, 0, 0, zeta)[0]
split_clean = peaks["clean"][1] - peaks["clean"][0]
split_strong = peaks["strong"][1] - peaks["strong"][0]
assert abs(split_clean / (2 * zeeman) - 1) < 0.15
assert abs(split_strong) < 0.15 * 2 * zeeman
assert peaks["clean"][2] >= 2 and peaks["strong"][2] == 1

# Scattering time at which the total density keeps a single maximum
coarse = np.linspace(0.2, 2.0, 400) + 0.01j
tau_scan = np.geomspace(tau_clean, tau_strong, 15)
maxima = []
for tau in tau_scan:
    n_up, n_down = spin_dos(coarse, zeeman / delta_0,
                            hbar / (3 * tau) / MEV / delta_0)
    maxima.append(len(find_peaks((n_up + n_down) / 2, prominence=0.01)[0]))
assert maxima[0] >= 2 and maxima[-1] == 1
last_split = max(i for i, count in enumerate(maxima) if count >= 2)

# Effects left out of the basic model
alpha_orbital = diffusion * (e * field * thickness)**2 / (6 * hbar) / MEV
tilt = 0.1
alpha_tilt = diffusion * e * field * np.sin(np.radians(tilt)) / MEV
landau = 0.2
alpha_landau = alpha / (1 + landau)**2
orbital_red = alpha_orbital / delta_strong
edge_with_orbital = spectral_edge(h_red, b_red, orbital_red)
edge_sum_rule = ag_edge(zeta + orbital_red)
assert abs(edge_with_orbital - edge_sum_rule) < 0.02
assert exact_edge - edge_with_orbital > 0.02


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Born singlet amplitude, wide band", born_singlet.real)
show("random-Hamiltonian singlet amplitude", random_singlet)
show("Born singlet amplitude, same levels", band_singlet)
show("singlet amplitude without spin-orbit", bare_singlet)
show("edge shift / predicted, Gamma = 50 Delta", edge_ratios[0])
show("edge shift / predicted, Gamma = 200 Delta", edge_ratios[1])
show("total-density error ratio, Gamma x4", total_ratio)
show("spin-difference ratio, Gamma x4", spin_ratio)
show("critical temperature (rough)", t_c, "K")
show("temperature", temperature, "K")
show("parallel field", field, "T")
show("film thickness (rough)", thickness * 1e9, "nm")
show("diffusion constant (rough)", diffusion * 1e4, "cm2/s")
show("zero-field gap at T = 0", delta_0, "meV")
show("Zeeman energy h", zeeman, "meV")
show("Zeeman splitting 2h", 2 * zeeman, "meV")
show("paramagnetic limit, no spin-orbit",
     delta_0 * MEV / (np.sqrt(2) * mu_b), "T")
show("clean film tau_so (rough)", tau_clean * 1e12, "ps")
show("clean film Gamma", gamma_clean, "meV")
show("clean film gap parameter", delta_clean, "meV")
show("clean film lower spin peak", peaks["clean"][0], "meV")
show("clean film upper spin peak", peaks["clean"][1], "meV")
show("clean film peak separation", split_clean, "meV")
show("strong film tau_so (rough)", tau_strong * 1e12, "ps")
show("strong film spin relaxation time",
     tau_strong / relaxation_factor * 1e12, "ps")
show("strong film Gamma", gamma_strong, "meV")
show("strong film gap parameter", delta_strong, "meV")
show("gap parameter from AG with alpha", delta_ag, "meV")
show("depairing energy alpha", alpha, "meV")
show("depairing energy alpha, converted", alpha * 1e3, "ueV")
show("alpha / Delta", zeta)
show("Gamma / Delta", b_red)
show("spin mixing angle |y| at the edge", mixing)
show("alpha read from the exact edge", alpha_read * delta_strong, "meV")
show("read alpha ratio, field B to B/2", field_ratio)
show("read alpha ratio, tau_so to tau_so/2", time_ratio)
show("AG spectral edge", ag_edge(zeta) * delta_strong, "meV")
show("AG edge with 1/Gamma correction", corrected_edge * delta_strong, "meV")
show("exact spectral edge", exact_edge * delta_strong, "meV")
show("strong film spin-down peak", peaks["strong"][0], "meV")
show("strong film spin-up peak", peaks["strong"][1], "meV")
show("strong film peak separation", split_strong, "meV")
show("strong film total peak energy", peaks["strong"][4], "meV")
show("strong film total peak height / N0", peaks["strong"][3])
show("AG peak height / N0", ag_total.max())
show("smallest scanned tau_so with two maxima",
     tau_scan[last_split] * 1e12, "ps")
show("next scanned tau_so, one maximum",
     tau_scan[last_split + 1] * 1e12, "ps")
show("orbital depairing energy", alpha_orbital, "meV")
show("edge with orbital term, exact", edge_with_orbital * delta_strong, "meV")
show("edge from AG with summed energies", edge_sum_rule * delta_strong, "meV")
show("assumed field tilt", tilt, "degree")
show("depairing energy from tilt", alpha_tilt, "meV")
show("thermal smearing 3.5 kT", 3.5 * kt, "meV")
show("assumed Fermi-liquid parameter (rough)", landau)
show("alpha with full Fermi-liquid reduction", alpha_landau, "meV")
print("every check passed")
```

Running it gives:

```
Born singlet amplitude, wide band: 0.8416
random-Hamiltonian singlet amplitude: 0.6392
Born singlet amplitude, same levels: 0.6409
singlet amplitude without spin-orbit: 0.3514
edge shift / predicted, Gamma = 50 Delta: 0.9885
edge shift / predicted, Gamma = 200 Delta: 0.9972
total-density error ratio, Gamma x4: 3.99
spin-difference ratio, Gamma x4: 1.999
critical temperature (rough): 2.5 K
temperature: 0.4 K
parallel field: 4 T
film thickness (rough): 2.5 nm
diffusion constant (rough): 2 cm2/s
zero-field gap at T = 0: 0.38 meV
Zeeman energy h: 0.2315 meV
Zeeman splitting 2h: 0.4631 meV
paramagnetic limit, no spin-orbit: 4.642 T
clean film tau_so (rough): 10 ps
clean film Gamma: 0.02194 meV
clean film gap parameter: 0.3705 meV
clean film lower spin peak: 0.1624 meV
clean film upper spin peak: 0.6099 meV
clean film peak separation: 0.4474 meV
strong film tau_so (rough): 0.1 ps
strong film spin relaxation time: 0.075 ps
strong film Gamma: 2.194 meV
strong film gap parameter: 0.3731 meV
gap parameter from AG with alpha: 0.3703 meV
depairing energy alpha: 0.01222 meV
depairing energy alpha, converted: 12.22 ueV
alpha / Delta: 0.03274
Gamma / Delta: 5.881
spin mixing angle |y| at the edge: 0.1649
alpha read from the exact edge: 0.01148 meV
read alpha ratio, field B to B/2: 3.916
read alpha ratio, tau_so to tau_so/2: 1.929
AG spectral edge: 0.3173 meV
AG edge with 1/Gamma correction: 0.3197 meV
exact spectral edge: 0.3195 meV
strong film spin-down peak: 0.3654 meV
strong film spin-up peak: 0.3913 meV
strong film peak separation: 0.02586 meV
strong film total peak energy: 0.3765 meV
strong film total peak height / N0: 2.192
AG peak height / N0: 2.194
smallest scanned tau_so with two maxima: 0.7197 ps
next scanned tau_so, one maximum: 0.5179 ps
orbital depairing energy: 0.005064 meV
edge with orbital term, exact: 0.3044 meV
edge from AG with summed energies: 0.3033 meV
assumed field tilt: 0.1 degree
depairing energy from tilt: 0.001396 meV
thermal smearing 3.5 kT: 0.1206 meV
assumed Fermi-liquid parameter (rough): 0.2
alpha with full Fermi-liquid reduction: 0.008484 meV
every check passed
```
